# Interplanar force constants from [100] phonons in one-atom cubic crystals

**The setting.** A linear-response calculation gives the dynamical matrix of a crystal, that is the phonon frequencies together with their polarization vectors, at a few wavevectors. Fourier interpolation turns these matrices into force constants, which then give the frequencies at other wavevectors. This question carries out the procedure along one line of reciprocal space on which symmetry fixes the polarizations, so that the frequencies alone suffice.

The crystal is simple cubic, body-centred cubic or face-centred cubic, with cubic lattice constant $a$ and one atom of mass $M$ per primitive cell. The atoms move harmonically about equilibrium. With $\mathbf u(\mathbf R)$ the displacement of the atom at lattice vector $\mathbf R$, the force constants are

$$\Phi_{\alpha\beta}(\mathbf R)=\frac{\partial^2E}{\partial u_\alpha(\mathbf 0)\,\partial u_\beta(\mathbf R)} .$$

The wavevector is $\mathbf q=(q,0,0)$ with $q=2\pi\zeta/a$. The lattice planes normal to $x$ are a distance $d$ apart, where $d=a$ for simple cubic and $d=a/2$ for the other two lattices. Write $\theta=qd$ and $A=M\omega^2$. All sums over force constants are assumed to converge.

## Part (a): from crystal to chain

**Question.** Let $K_n^s$ be the force on an atom, per unit displacement, when the whole plane $n$ spacings away is rigidly displaced. The label $s$ is $L$ for displacement and force along $x$, and $T$ for both along $y$. Derive the dispersion law of each branch in terms of the $K_n^s$. Why is one atom per primitive cell assumed?

**Answer.** The force on the atom at the origin is $F_\alpha=-\sum_{\mathbf R,\beta}\Phi_{\alpha\beta}(\mathbf R)u_\beta(\mathbf R)$. Moving the whole crystal rigidly produces no force, so

$$\Phi(\mathbf 0)=-\sum_{\mathbf R\ne0}\Phi(\mathbf R).$$

Insert the wave $\mathbf u(\mathbf R,t)=\mathbf e\,e^{i(\mathbf q\cdot\mathbf R-\omega t)}$ into $M\ddot{\mathbf u}=\mathbf F$ and use this relation:

$$M\omega^2\mathbf e=\sum_{\mathbf R\neq0}\Phi(\mathbf R)\left[e^{i\mathbf q\cdot\mathbf R}-1\right]\mathbf e .$$

Every atom is an inversion centre, so $\Phi(-\mathbf R)=\Phi(\mathbf R)$. The terms $\mathbf R$ and $-\mathbf R$ combine, and the exponential becomes a cosine:

$$M\omega^2\mathbf e=\sum_{\mathbf R\neq0}\Phi(\mathbf R)\left[\cos(\mathbf q\cdot\mathbf R)-1\right]\mathbf e .$$

For $\mathbf q$ along $x$ the phase is $\mathbf q\cdot\mathbf R=qR_x=n\theta$, the same for all atoms of plane $n$. Only the plane sums enter:

$$\Phi_n=\sum_{R_x=nd}\Phi(\mathbf R).$$

The plane $n=0$ drops out because its bracket is zero.

A symmetry operation $S$ of the crystal requires $\Phi(S\mathbf R)=S\Phi(\mathbf R)S^{T}$. If $S$ maps plane $n$ onto itself, summing over the plane gives $\Phi_n=S\Phi_nS^T$.

- The mirror $y\to-y$ reverses the sign of the $xy$ and $yz$ elements, so both vanish.
- The mirror $z\to-z$ removes the $xz$ element in the same way.
- The fourfold rotation about $x$ exchanges the $y$ and $z$ axes up to a sign, so $\Phi_n^{yy}=\Phi_n^{zz}$.

The matrix is therefore diagonal. One mode is polarized along $x$, and two degenerate modes are polarized across it. Displacing plane $n$ by $u$ puts the force $-\Phi_nu$ on the atom at the origin, hence $K_n=-\Phi_n$ for the corresponding diagonal element. Inversion gives $K_{-n}=K_n$, and the planes $\pm n$ together yield

$$A(\theta)=2\sum_{n\ge1}K_n\,(1-\cos n\theta)\tag{1}$$

for each branch. This is the law of a linear chain whose "atoms" are planes. A positive $K_n$ pulls the atom along with the displaced plane. A negative $K_n$ does not by itself make the crystal unstable, since stability of these modes requires $A>0$, which concerns the whole sum.

With one atom per cell and $\mathbf q$ along [100], symmetry fixes the polarizations, so a frequency gives the matrix element itself. In a crystal with a basis, several modes can share one symmetry and mix. A real symmetric $2\times2$ block, for instance, has three independent elements but only two eigenvalues. The frequencies at one wavevector then do not determine the matrix there. The direct inversion of part (b) acts on matrix elements, so it needs the eigenvectors too.

## Part (b): inverting the dispersion law

**Question.** A wave is commensurate with $N$ planes if it repeats after $N$ spacings. How many independent nonzero values of $A$ do such waves supply on one branch? Assuming that $K_n=0$ beyond the largest $n$ that these data can determine, find the $K_n$. Write out the case $N=4$. For the fcc lattice, show that the wavevectors belong to the $N\times N\times N$ mesh built on the primitive reciprocal vectors.

**Answer.** Repetition after $N$ spacings means $N\theta=2\pi j$, so

$$\theta_j=\frac{2\pi j}{N},\qquad j=0,1,\dots,N-1 .$$

Write $A_j=A(\theta_j)$. Equation (1) gives $A_0=0$ and $A_{N-j}=A_j$. There remain $P=\lfloor N/2\rfloor$ independent values, enough for $K_1,\dots,K_P$.

Multiply (1) by $\cos n\theta_j$, with $1\le n\le P$, and sum over all $j$. The geometric series gives

$$\sum_{j=0}^{N-1}\cos k\theta_j=\begin{cases}N,& k\text{ a multiple of }N,\\0,&\text{otherwise.}\end{cases}$$

The constant part of (1) therefore contributes nothing. In the rest use $2\cos m\theta_j\cos n\theta_j=\cos(m-n)\theta_j+\cos(m+n)\theta_j$:

$$\sum_{j=0}^{N-1}A_j\cos n\theta_j=-N\sum_{m\ge1}K_m\left[\delta_N(m-n)+\delta_N(m+n)\right],\tag{2}$$

where $\delta_N(k)$ is 1 if $k$ is a multiple of $N$ and 0 otherwise.

If $K_m=0$ for $m>P$, the first symbol selects $m=n$. The second needs $m+n=N$, because $m+n\le2P\le N$. This happens only for $m=n=N/2$ with $N$ even, and then $K_n$ is counted twice. Since $A_0=0$,

$$K_n=-\frac{w_n}{N}\sum_{j=1}^{N-1}A_j\cos\frac{2\pi jn}{N},\qquad w_n=\begin{cases}\tfrac12,&2n=N,\\1,&\text{otherwise.}\end{cases}\tag{3}$$

The half weight reflects that planes $+N/2$ and $-N/2$ have the same phase in every commensurate wave.

For $N=4$ the angles are $\pi/2$, $\pi$ and $3\pi/2$, and the first and last have equal $A$. Equation (3) gives

$$K_1=\frac{A(\pi)}4,\qquad K_2=-\frac18\left[-2A\!\left(\tfrac{\pi}{2}\right)+A(\pi)\right]=\frac{A(\pi/2)}4-\frac{A(\pi)}8 .\tag{4}$$

For fcc, two of the primitive reciprocal vectors are $\mathbf b_2=\frac{2\pi}{a}(1,-1,1)$ and $\mathbf b_3=\frac{2\pi}{a}(1,1,-1)$. Their sum is $\frac{4\pi}{a}(1,0,0)$. The mesh point $\frac jN(\mathbf b_2+\mathbf b_3)$ has $q=4\pi j/(Na)=2\pi j/(Nd)$, as required. In the variable $\zeta$ these points are $\zeta=2j/N$.

## Part (c): four frequencies

**Question.** A model fcc crystal has $M=60$ u and $a=3.79527$ Å. Its atoms interact through a Morse pair potential with depth 0.3 eV, range parameter 1.3 Å$^{-1}$ and minimum at 3.0 Å, summed over the 140 neighbours with $|\mathbf R|\le2a$. The lattice constant is that of zero pressure. The frequencies $\nu=\omega/2\pi$ are:

| $\zeta$ | $\nu_L$ (THz) | $\nu_T$ (THz) |
|---|---|---|
| 1/4 | 2.9912 | 2.2730 |
| 1/2 | 6.2551 | 4.1869 |
| 3/4 | 8.7155 | 5.4680 |
| 1 | 9.5776 | 5.9207 |

Extract the interplanar constants. Is the extraction complete for this model?

**Answer.** Here $\theta=\pi\zeta$, so the points are those of $N=8$ with $j=1,\dots,4$. The values of $A_j=M(2\pi\nu_j)^2$ below are those of the unrounded frequencies; the four-decimal frequencies of the table reproduce them only to within a few thousandths of a N/m. In N/m:

- $L$: $A_1=35.1919$, $A_2=153.8959$, $A_3=298.7776$, $A_4=360.8092$.
- $T$: $A_1=20.3224$, $A_2=68.9510$, $A_3=117.6020$, $A_4=137.8796$.

The decimals are kept because small constants arise as differences of large numbers. If a calculation reports an imaginary frequency, its $A_j$ enters with a negative sign. The branches must be identified by polarization, not by the order of the frequencies.

In (3), the terms $j$ and $8-j$ are equal. Using $\cos(\pi/4)=1/\sqrt2$,

$$K_1=\frac{A_4+\sqrt2(A_3-A_1)}8,\qquad K_3=\frac{A_4-\sqrt2(A_3-A_1)}8,$$

$$K_2=\frac{2A_2-A_4}8,\qquad K_4=\frac{2(A_1-A_2+A_3)-A_4}{16}.$$

For the longitudinal branch $\sqrt2(A_3-A_1)=372.7665$ N/m, and in N/m

$$K_1^L=\frac{360.8092+372.7665}8=91.70,\qquad K_2^L=\frac{307.7918-360.8092}8=-6.63,$$

$$K_3^L=\frac{360.8092-372.7665}8=-1.495,\qquad K_4^L=\frac{360.1472-360.8092}{16}=-0.041 .$$

The same formulas give $K_1^T=34.43$, $K_2^T=0.003$, $K_3^T=0.038$ and $K_4^T=0.004$ N/m.

The extraction is complete for this model. The condition $|\mathbf R|\le2a=4d$ implies $|R_x|\le4d$, so $K_n=0$ for $n>4$. This finite range comes from the cutoff, and the small constants depend on it: with the cutoff at $4a$ and the lattice constant again at zero pressure, $K_4^L$ becomes $-0.20$ N/m, $K_5^L=-0.022$ N/m appears and $K_2^T$ becomes $-0.050$ N/m. For a real crystal the range is not known in advance. Rigidly displacing the planes in the model and computing the resulting forces gives the same eight constants to the four decimals printed by the numerical check.

## Part (d): which constants are resolved?

**Question.** Suppose that each frequency has an independent random error with standard deviation 0.02 THz. Find the standard deviation of $K_4^L$ to first order, and state which constants are resolved.

**Answer.** Since $A_j\propto\nu_j^2$, a small error gives $\delta A_j=2A_j\,\delta\nu_j/\nu_j$. For the longitudinal branch the standard deviations of $A_1,\dots,A_4$ are 0.471, 0.984, 1.371 and 1.507 N/m. The coefficients of $A_1,\dots,A_4$ in $K_4$ are $\frac18,-\frac18,\frac18,-\frac1{16}$. Independent errors add in squares:

$$\sigma(K_4^L)=\sqrt{\frac{0.471^2+0.984^2+1.371^2}{64}+\frac{1.507^2}{256}}\ \text{N/m}=0.24\ \text{N/m}.$$

This is about six times $|K_4^L|$, so $K_4^L$ is not resolved. The other longitudinal constants have standard deviations of 0.32, 0.31 and 0.32 N/m, and all three differ from zero by more than four standard deviations. In the transverse branch the standard deviations lie between 0.15 and 0.20 N/m, and only $K_1^T$ is resolved.

A common scale error behaves differently. If every $\nu_j$ is multiplied by the same factor $f$, every $A_j$ and hence every $K_n$ is multiplied by $f^2$. The ratios of the constants are then unaffected. A common additive shift does change them: adding 0.02 THz to every frequency shifts $K_2^T$ by about 0.05 N/m, far more than its value.

## Part (e): too few wavevectors

**Question.** Only the frequencies at $\zeta=1/2$ and $\zeta=1$ are now available, and (4) is applied to them. Express the fitted constants through the true ones, first for general $N$ and then for this crystal. Find the error of the interpolated $A(\theta)$ and evaluate it for the longitudinal branch at $\zeta=1/4$ and $3/4$.

**Answer.** Equation (2) was obtained before the range was restricted. Inserting it in (3) gives

$$K_n^{\rm fit}=w_n\sum_{m\ge1}K_m\left[\delta_N(m-n)+\delta_N(m+n)\right].$$

Thus $K_n^{\rm fit}$ is the sum of all $K_m$ for which $m-n$ or $m+n$ is a multiple of $N$, each counted once. When $2n=N$ both conditions hold together, and the half weight compensates. The constants $K_N,K_{2N},\dots$ enter nowhere: planes $N$ spacings apart move in phase in every commensurate wave, so the force between them is never probed.

For $N=4$ and a range of four planes,

$$K_1^{\rm fit}=K_1+K_3,\qquad K_2^{\rm fit}=K_2,\qquad K_4\text{ is lost.}$$

Numerically, $K_1^{L,\rm fit}=360.8092/4=90.20$ N/m, which equals $91.70-1.49$ N/m within rounding. Inserting the fitted constants in (1) and subtracting the true $A$ gives

$$\Delta A(\theta)=2K_3\left[(1-\cos\theta)-(1-\cos3\theta)\right]-2K_4(1-\cos4\theta)$$

$$\phantom{\Delta A(\theta)}=2K_3(\cos3\theta-\cos\theta)-2K_4(1-\cos4\theta).$$

This vanishes at $\theta=\pi/2$ and $\pi$. The fitted curve passes through both data points, so agreement there says nothing about its quality elsewhere. Between them,

$$\Delta A\!\left(\tfrac{\pi}{4}\right)=-2\sqrt2K_3-4K_4,\qquad \Delta A\!\left(\tfrac{3\pi}{4}\right)=2\sqrt2K_3-4K_4 .$$

For the longitudinal branch these are $4.228+0.166=4.39$ N/m and $-4.228+0.166=-4.06$ N/m. The two errors are similar in size, but they are added to very different values of $A$:

$$\nu_L^{\rm fit}\!\left(\tfrac14\right)=2.9912\sqrt{1+\frac{4.39}{35.19}}\ \text{THz}=3.172\ \text{THz},$$

$$\nu_L^{\rm fit}\!\left(\tfrac34\right)=8.7155\sqrt{1-\frac{4.06}{298.78}}\ \text{THz}=8.656\ \text{THz}.$$

Relative to the true frequencies the errors are $+6.1\%$ and $-0.7\%$. On the transverse branch, where $K_3$ and $K_4$ are small, they are $-0.3\%$ and $+0.04\%$. One frequency at a wavevector left out of the fit reveals such an error only if $\Delta A$ there exceeds the uncertainty of the data. The test can fail: the transverse shift at $\zeta=3/4$ is only 0.002 THz, errors from different constants can cancel, and a single constant can be invisible, as a $K_8$ would be at $\theta=\pi/4$, where its contribution $-2K_8(1-\cos8\theta)$ vanishes.

## Part (f): the long-wave limit

**Question.** Obtain $C_{11}$ and $C_{44}$ of an fcc crystal at zero stress from the interplanar constants. Compare the results of the four-frequency and two-frequency fits.

**Answer.** For small $\theta$, $1-\cos n\theta\simeq n^2\theta^2/2$. If $\sum n^2K_n$ converges, (1) becomes

$$M\omega^2\simeq q^2d^2\sum_n n^2K_n,\qquad v^2=\frac{\omega^2}{q^2}=\frac{d^2}{M}\sum_n n^2K_n .$$

At zero stress, sound along [100] obeys $\rho v_L^2=C_{11}$ and $\rho v_T^2=C_{44}$. An fcc primitive cell has volume $a^3/4$, so $\rho=4M/a^3$. With $d^2=a^2/4$,

$$C_{11}=\frac1a\sum_n n^2K_n^L,\qquad C_{44}=\frac1a\sum_n n^2K_n^T .$$

The four longitudinal constants give

$$\sum_n n^2K_n^L=91.70-4(6.627)-9(1.495)-16(0.041)=51.1\ \text{N/m},$$

and division by $a$ gives $C_{11}=134.6$ GPa. The transverse constants give $C_{44}=91.8$ GPa. The second derivatives of the model's energy with respect to strain agree with both values.

The two-frequency fit gives $\sum n^2K_n^{L,\rm fit}=90.20-26.51=63.7$ N/m, or $C_{11}=167.8$ GPa, which is 25% too high. It counts $K_3$ with weight 1 instead of 9 and $K_4$ with weight 0 instead of 16, so

$$\Delta C=-\frac{8K_3+16K_4}{a}.$$

For $L$ this is $+33$ GPa, nearly all of it from $K_3$. For $T$ the fit gives 90.9 GPa, an error of $-1.1\%$. The factor $n^2$ makes the elastic constants more sensitive to distant planes than the frequencies at large $q$ are. A constant of less than 2% of $K_1^L$ thus causes most of a 25% error.

## Part (g): planes and atoms

**Question.** Do complete [100] data determine the force constants between individual atoms? Examine an fcc crystal in which the off-diagonal elements of the nearest-neighbour matrices are changed by $\delta\Phi_{\alpha\beta}(\mathbf R)=\epsilon h_\alpha h_\beta$ for $\alpha\neq\beta$, where $\mathbf R=(a/2)\mathbf h$. Consider $\mathbf q$ along [100], and then $\mathbf q=\frac{2\pi}{a}(\frac12,\frac12,0)$.

**Answer.** For the fcc crystal they do not. The change respects the cubic symmetry, because permuting the axes or reversing their signs acts on $h_\alpha h_\beta$ just as it acts on a force-constant matrix.

For $\mathbf q$ along [100], plane 1 contains the nearest neighbours $\mathbf h=(1,\pm1,0)$ and $(1,0,\pm1)$. The $xy$ changes of the first pair are $+\epsilon$ and $-\epsilon$ and cancel, as do the $xz$ changes of the second pair. There is no $yz$ change, since $h_yh_z=0$ for all four atoms. Plane $-1$ follows by inversion, and plane 0 does not contribute. All [100] frequencies are unchanged.

For the second wavevector, $\mathbf q\cdot\mathbf R=\frac\pi2(h_x+h_y)$. The neighbours $(1,1,0)$ and $(-1,-1,0)$ each have $h_xh_y=1$ and $\cos(\pm\pi)-1=-2$. The neighbours $(1,-1,0)$ and $(-1,1,0)$ have phase zero and contribute nothing. The $xy$ element of the matrix in part (a) therefore changes by $-4\epsilon$. The $xz$ and $yz$ elements do not change, because the terms with $h_z=\pm1$ cancel.

The mode polarized along $\mathbf e=(1,1,0)/\sqrt2$ is fixed by symmetry. Its $A$ changes by $2e_xe_y(-4\epsilon)=-4\epsilon$. With $\epsilon=-2$ N/m this is $+8$ N/m, and the highest frequency at this wavevector rises from 8.113 to 8.237 THz, by 1.5%.

Interplanar constants thus describe the [100] line completely within their range, but they are only sums of interatomic constants. Elements that cancel in those sums, such as the off-diagonal nearest-neighbour elements in fcc, can be found only from wavevectors off the [100] lines, unless an assumed form of the interaction, such as central forces between nearest neighbours, ties them to the diagonal elements.

## Numbers as computed

```
Morse depth 0.3 eV, alpha 1.3 1/A, r0 3.0 A
mass 60.0 u, neighbours in sum 140
lattice constant a = 3.79527 A, plane spacing d = 1.89764 A
--- branch L
zeta 0.25: nu = 2.9912 THz, M omega^2 = 35.1919 N/m
zeta 0.50: nu = 6.2551 THz, M omega^2 = 153.8959 N/m
zeta 0.75: nu = 8.7155 THz, M omega^2 = 298.7776 N/m
zeta 1.00: nu = 9.5776 THz, M omega^2 = 360.8092 N/m
K_1: N=8 91.6969, moved plane 91.6969, error 0.3181 N/m
K_2: N=8 -6.6272, moved plane -6.6272, error 0.3099 N/m
K_3: N=8 -1.4947, moved plane -1.4947, error 0.3181 N/m
K_4: N=8 -0.0414, moved plane -0.0414, error 0.2384 N/m
N=4 fit: K_1 = 90.2023, K_2 = -6.6272 N/m
N=4 interpolated nu: zeta 0.25 3.1724, zeta 0.75 8.6561 THz
C11: N=8 134.57, strain energy 134.57, N=4 167.82 GPa
--- branch T
zeta 0.25: nu = 2.2730 THz, M omega^2 = 20.3224 N/m
zeta 0.50: nu = 4.1869 THz, M omega^2 = 68.9510 N/m
zeta 0.75: nu = 5.4680 THz, M omega^2 = 117.6020 N/m
zeta 1.00: nu = 5.9207 THz, M omega^2 = 137.8796 N/m
K_1: N=8 34.4317, moved plane 34.4317, error 0.2017 N/m
K_2: N=8 0.0028, moved plane 0.0028, error 0.2017 N/m
K_3: N=8 0.0382, moved plane 0.0382, error 0.2017 N/m
K_4: N=8 0.0042, moved plane 0.0042, error 0.1541 N/m
N=4 fit: K_1 = 34.4699, K_2 = 0.0028 N/m
N=4 interpolated nu: zeta 0.25 2.2661, zeta 0.75 5.4701 THz
C44: N=8 91.83, strain energy 91.83, N=4 90.85 GPa
assumed frequency uncertainty 0.02 THz
added nearest-neighbour xy element -2.0 N/m: [100] unchanged
top nu at (0.5,0.5,0) 2pi/a: 8.1127 -> 8.2371 THz
```
